# Why perfect regrowth after an amorphizing implant still leaves transient diffusion: verification in Python

```python
# Result under test: after an amorphizing implant and perfect regrowth, the
# interstitials that drive transient diffusion are the net atoms carried through
# the original amorphous-crystalline plane, not the whole implanted dose.
#   Q = dose * [P(ion stops beyond a) + <d> v(a) - <d^2> v'(a) / 2]
# a: interface depth; v: displacements per ion per nm; d: forward recoil shift.
# Released from depth L to an ideal surface sink, Q gives
#   integral (S-1) dt = Q min(x,L) / (D_I C_I*),  S = C_I / C_I*,
# and a boron marker variance that grows by 2 D_B S(x_marker) t.
# Material parameters are rough, rounded values for Si ions in silicon, except the
# mean recoil shift: 0.4 nm is an illustrative value, several times too large.
# Collision cascades give about 0.1 nm near the interface, which would cut the
# push term to about a quarter and Q to less than half of the values printed here.
import numpy as np
from scipy.integrate import trapezoid
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.stats import norm

NM_PER_CM = 1e7
dose = 1e15                  # ions/cm^2
site_density = 5e22          # atoms/cm^3
threshold = 0.10             # displaced fraction that turns crystal amorphous
ion_range, ion_straggle = 70.0, 30.0          # nm
damage_depth, damage_width = 50.0, 30.0       # nm
damage_peak = 10.0           # displacements per ion per nm
shift_mean, shift_square = 0.4, 1.0           # nm, nm^2
shift_sd = np.sqrt(shift_square - shift_mean**2)


def damage(x):
    """Displacements per ion per nm; no target atoms above the surface."""
    g = damage_peak * np.exp(-0.5 * ((x - damage_depth) / damage_width)**2)
    return np.where(x > 0, g, 0.0)


def interface_depth(ion_dose):
    def surplus(x):
        return ion_dose * NM_PER_CM * damage(x) - threshold * site_density
    return brentq(surplus, damage_depth, 400.0)


du = 0.002
u = (np.arange(5000) + 0.5) * du


def net_crossing(plane):
    """Net atoms per ion carried deeper than the plane, from the definition."""
    inward = np.sum(damage(plane - u) * norm.sf(u, shift_mean, shift_sd)) * du
    outward = np.sum(damage(plane + u) * norm.cdf(-u, shift_mean, shift_sd)) * du
    return norm.sf(plane, ion_range, ion_straggle) + inward - outward


# --- how many interstitials survive beyond the interface ---
a = interface_depth(dose)
a_closed = damage_depth + damage_width * np.sqrt(
    2 * np.log(dose * NM_PER_CM * damage_peak / (threshold * site_density)))
assert abs(a - a_closed) < 1e-6
excess_per_ion = net_crossing(a)
Q = dose * excess_per_ion
v_a = float(damage(a))
slope_a = -v_a * (a - damage_depth) / damage_width**2
ion_part = norm.sf(a, ion_range, ion_straggle)
push_part = shift_mean * v_a
spread_part = -0.5 * shift_square * slope_a
formula = ion_part + push_part + spread_part
assert abs(formula / excess_per_ion - 1) < 0.01   # omitted third moment

# Explicit events with a skewed shift law having the same two moments.
rng = np.random.default_rng(7)
batches, ions_per_batch = 50, 1000
mean_events = damage_peak * damage_width * np.sqrt(2 * np.pi) * ions_per_batch
vacancies = interstitials = crossings = 0
for _ in range(batches):
    start = rng.normal(damage_depth, damage_width, rng.poisson(mean_events))
    start = start[start > 0]
    end = start + shift_mean - shift_sd + rng.exponential(shift_sd, start.size)
    stops = rng.normal(ion_range, ion_straggle, ions_per_batch)
    ions_beyond = np.count_nonzero(stops > a)
    vacancies += np.count_nonzero(start > a)
    interstitials += np.count_nonzero(end > a) + ions_beyond
    crossings += np.count_nonzero((start > a) != (end > a)) + ions_beyond
n_ions = batches * ions_per_batch
mc_excess = (interstitials - vacancies) / n_ions
mc_error = np.sqrt(crossings) / n_ions
assert abs(mc_excess - formula) < 4 * mc_error
assert abs(mc_excess - ion_part) > 10 * mc_error   # ion tail alone is too small

# Sign of the local excess: interstitial-rich beyond a, vacancy-rich near surface.
deep = np.arange(a, a + 150, 0.5)
deep_crossing = np.array([net_crossing(x) for x in deep])
assert np.all(np.diff(deep_crossing) < 0)
shallow = np.arange(10.0, a, 0.5)
shallow_crossing = np.array([net_crossing(x) for x in shallow])
sign_change = shallow[np.argmax(shallow_crossing)]
assert 10.0 < sign_change < a
L = a + trapezoid(deep_crossing, deep) / excess_per_ion

scan = []
for trial in (5e14, 1e15, 2e15, 4e15):
    depth = interface_depth(trial)
    scan.append((trial, depth, trial * net_crossing(depth)))
scan_Q = [row[2] for row in scan]
assert max(scan_Q) / min(scan_Q) < 1.10            # while dose changes eightfold
dose_min = threshold * site_density / (NM_PER_CM * float(damage(1e-9)))
Q_min = dose_min * net_crossing(interface_depth(dose_min))
# Holds only for the large 0.4 nm shift; with 0.1 nm, Q_min is 0.48 dose_min.
assert Q_min > dose_min


# --- release of a cluster band at x = 1 (scaled units, D = 1, held level = 1) ---
def anneal(store, law, t_end=400.0, dt=0.05):
    n, band, dx = 60, 19, 1 / 20
    lap = (np.diag(-2 * np.ones(n)) + np.diag(np.ones(n - 1), 1)
           + np.diag(np.ones(n - 1), -1)) / dx**2
    lap[-1, -1] = -1 / dx**2                       # closed back side
    exchange = 1e3
    plain = np.eye(n) - dt * lap
    held = plain.copy()
    held[band, band] += dt * exchange / dx
    plain_inv, held_inv = np.linalg.inv(plain), np.linalg.inv(held)
    c, total, lifetime, middle = np.zeros(n), np.zeros(n), None, None
    for step in range(int(round(t_end / dt))):
        rhs = c.copy()
        done = False
        if law == "held" and store > 0:
            rhs[band] += dt * exchange / dx
            new = held_inv @ rhs
            out = dt * exchange * (1 - new[band])
            if out < store:
                store, done = store - out, True
            else:
                rhs = c.copy()
                rhs[band] += store / dx
                store, lifetime = 0.0, (step + 1) * dt
        elif law == "first order":
            out = store * dt / 20.0
            store -= out
            rhs[band] += out / dx
        c = new if done else plain_inv @ rhs
        total += c * dt
        if step == int(100 / dt):
            middle = c[9]
    return dx * np.arange(1, n + 1), total, lifetime, middle


for law in ("held", "first order"):
    grid, total, life, middle = anneal(200.0, law)
    assert np.max(np.abs(total / (200.0 * np.minimum(grid, 1)) - 1)) < 2e-3
    if law == "held":
        assert abs(middle - 0.5) < 2e-3            # linear profile to surface
        assert abs(life / 200.0 - 1) < 0.02        # small store in the bulk
        scaled_life = life

# --- example at 800 C ---
transport = 1e3              # D_I C_I*, 1/(cm s)
D_I = 1e-8                   # cm^2/s, effective
D_B = 4e-17                  # cm^2/s, boron without excess interstitials
S_band, time = 1000.0, 60.0
marker, width0, hop = 60.0, 3.0, 5.0               # nm


def marker_width(S_L):
    """Width from kick-out, free migration and return to a lattice site."""
    n, dx, back_rate = 150, 2.0, 100.0
    x = (np.arange(n) + 0.5) * dx
    S = 1 + (S_L - 1) * np.minimum(x / L, 1)
    kick = D_B * NM_PER_CM**2 / hop**2 * S
    lap = (np.diag(-2 * np.ones(n)) + np.diag(np.ones(n - 1), 1)
           + np.diag(np.ones(n - 1), -1)) / dx**2
    lap[0, 0] = lap[-1, -1] = -1 / dx**2
    eye = np.eye(n)
    rates = np.block([[-np.diag(kick), back_rate * eye],
                      [np.diag(kick), hop**2 * back_rate * lap - back_rate * eye]])
    boron = np.exp(-0.5 * ((x - marker) / width0)**2)
    boron /= boron.sum()
    final = expm(rates * time) @ np.concatenate([boron, np.zeros(n)])
    final = final[:n] + final[n:]
    assert abs(final.sum() - 1) < 1e-5
    mean = final @ x
    return np.sqrt(final @ (x - mean)**2)


def width_formula(S_L):
    S_marker = 1 + (S_L - 1) * marker / L
    return np.sqrt(width0**2 + 2 * D_B * NM_PER_CM**2 * S_marker * time)


widths = {S: (marker_width(S), width_formula(S)) for S in (1.0, 100.0, S_band)}
for simulated, predicted in widths.values():
    assert abs(simulated / predicted - 1) < 0.02

L_cm = L / NM_PER_CM
lifetime = Q * L_cm / (transport * (S_band - 1))
budget = Q * marker / NM_PER_CM / transport
assert lifetime > time                             # band outlasts the anneal

# --- sizes of neglected effects ---
growth_rate, S_early = 500.0, 1e5                  # nm/s; early supersaturation
# Puts the whole store at L. The excess begins at a, and release from its actual
# profile loses more, about 5 % of Q.
regrowth_loss = (transport * S_early / (growth_rate / NM_PER_CM)
                 * np.log(L / (L - a)))
bulk_ratio = 2 * L_cm / np.sqrt(np.pi * D_I * time)
surface_length, sputter_yield = 10.0, 1.0
boron_dose, n_i = 5e11, 2e18


def hole_ratio(width):
    # Gaussian profile of this width. With a 5 nm hop and a 3 nm marker the real
    # final peak is about 27 % higher, which gives about 1.04 at the end.
    r = boron_dose * NM_PER_CM / (np.sqrt(2 * np.pi) * width) / n_i
    return r / 2 + np.sqrt(1 + r**2 / 4)


print(f"Dose {dose:.1e} cm^-2; site density {site_density:.1e} cm^-3")
print(f"Ion range {ion_range:.0f} nm, straggle {ion_straggle:.0f} nm")
print(f"Damage centre {damage_depth:.0f} nm, width {damage_width:.0f} nm")
print(f"Damage peak {damage_peak:.0f} per ion per nm; threshold {threshold:.2f}")
print(f"Recoil shift: mean {shift_mean} nm, mean square {shift_square} nm^2")
print(f"Interface depth a = {a:.1f} nm; v(a) = {v_a:.3f} per ion per nm")
print(f"Vacancies beyond a, before recombination: {vacancies/n_ions:.2f} per ion")
print(f"Interstitials beyond a, same stage: {interstitials/n_ions:.2f} per ion")
print(f"Ion tail beyond a: {ion_part:.4f} per ion")
print(f"Forward push: {push_part:.4f} per ion")
print(f"Outward spreading: {spread_part:.4f} per ion")
print(f"Excess, formula: {formula:.4f} per ion")
print(f"Excess, quadrature: {excess_per_ion:.4f} per ion")
print(f"Excess, Monte Carlo: {mc_excess:.4f} +- {mc_error:.4f} per ion")
print(f"Q = {Q:.3e} cm^-2; dose/Q = {dose/Q:.2f}")
print(f"Surface layer from the rest: {(dose-Q)/site_density*NM_PER_CM:.3f} nm")
print(f"Vacancy-rich above {sign_change:.1f} nm, interstitial-rich below")
print(f"Mean depth of excess L = {L:.1f} nm")
for trial, depth, count in scan:
    print(f"Scan: dose {trial:.1e} cm^-2, a {depth:.1f} nm, Q {count:.3e} cm^-2")
print(f"Lowest dose amorphous to surface: {dose_min:.2e} cm^-2")
print(f"Q at that dose, with this oversized recoil shift: {Q_min:.2e} cm^-2; Q/dose = {Q_min/dose_min:.2f}")
print(f"Scaled release test: lifetime {scaled_life:.1f}, formula 200.0 (no unit)")
print(f"Anneal 800 C, {time:.0f} s; D_I C_I* = {transport:.0e} cm^-1 s^-1")
print(f"D_I = {D_I:.0e} cm^2/s; D_B = {D_B:.0e} cm^2/s; S at band {S_band:.0f}")
print(f"Marker depth {marker:.0f} nm, first width {width0:.0f} nm, hop {hop:.0f} nm")
print(f"S at marker: {1+(S_band-1)*marker/L:.0f}")
print(f"Lifetime of excess: {lifetime:.0f} s")
print(f"Lifetime if whole dose were counted at L: {lifetime*dose/Q:.0f} s")
print(f"Share of Q released in the anneal: {100*time/lifetime:.2f} %")
print(f"Full time integral of S-1 at marker: {budget:.2e} s = {budget/86400:.1f} days")
for S, (simulated, predicted) in widths.items():
    print(f"Width, S at band {S:.0f}: model {simulated:.2f}, formula {predicted:.2f} nm")
print(f"Lifetime if S at band were 100: {Q*L_cm/(transport*99):.0f} s")
print(f"Regrowth at {growth_rate:.0f} nm/s takes {a/growth_rate:.2f} s")
print(f"Loss in regrowth if all of Q sat at L, S = {S_early:.0e}: {100*regrowth_loss/Q:.1f} % of Q")
print(f"Outflow to bulk / outflow to surface in anneal: {100*bulk_ratio:.1f} %")
print(f"Surface length {surface_length:.0f} nm: lifetime +{100*surface_length/L:.1f} %")
print(f"Band edge at a instead of L: outflow +{100*(L/a-1):.1f} %")
print(f"Sputtering, yield {sputter_yield:.0f}: surface recedes "
      f"{sputter_yield*dose/site_density*NM_PER_CM:.2f} nm")
print(f"Boron dose {boron_dose:.0e} cm^-2; n_i {n_i:.0e} cm^-3")
print(f"Doping factor p/n_i at peak of a Gaussian: start {hole_ratio(width0):.2f}, "
      f"end {hole_ratio(widths[S_band][0]):.2f}")
print("OK")
```

Running it gives:

```
Dose 1.0e+15 cm^-2; site density 5.0e+22 cm^-3
Ion range 70 nm, straggle 30 nm
Damage centre 50 nm, width 30 nm
Damage peak 10 per ion per nm; threshold 0.10
Recoil shift: mean 0.4 nm, mean square 1.0 nm^2
Interface depth a = 123.4 nm; v(a) = 0.500 per ion per nm
Vacancies beyond a, before recombination: 5.41 per ion
Interstitials beyond a, same stage: 5.66 per ion
Ion tail beyond a: 0.0374 per ion
Forward push: 0.2000 per ion
Outward spreading: 0.0204 per ion
Excess, formula: 0.2578 per ion
Excess, quadrature: 0.2584 per ion
Excess, Monte Carlo: 0.2575 +- 0.0027 per ion
Q = 2.584e+14 cm^-2; dose/Q = 3.87
Surface layer from the rest: 0.148 nm
Vacancy-rich above 49.0 nm, interstitial-rich below
Mean depth of excess L = 134.5 nm
Scan: dose 5.0e+14 cm^-2, a 114.4 nm, Q 2.530e+14 cm^-2
Scan: dose 1.0e+15 cm^-2, a 123.4 nm, Q 2.584e+14 cm^-2
Scan: dose 2.0e+15 cm^-2, a 131.5 nm, Q 2.637e+14 cm^-2
Scan: dose 4.0e+15 cm^-2, a 138.8 nm, Q 2.691e+14 cm^-2
Lowest dose amorphous to surface: 2.01e+14 cm^-2
Q at that dose, with this oversized recoil shift: 2.46e+14 cm^-2; Q/dose = 1.23
Scaled release test: lifetime 197.9, formula 200.0 (no unit)
Anneal 800 C, 60 s; D_I C_I* = 1e+03 cm^-1 s^-1
D_I = 1e-08 cm^2/s; D_B = 4e-17 cm^2/s; S at band 1000
Marker depth 60 nm, first width 3 nm, hop 5 nm
S at marker: 447
Lifetime of excess: 3479 s
Lifetime if whole dose were counted at L: 13467 s
Share of Q released in the anneal: 1.72 %
Full time integral of S-1 at marker: 1.55e+06 s = 17.9 days
Width, S at band 1: model 3.08, formula 3.08 nm
Width, S at band 100: model 5.54, formula 5.54 nm
Width, S at band 1000: model 14.93, formula 14.94 nm
Lifetime if S at band were 100: 35110 s
Regrowth at 500 nm/s takes 0.25 s
Loss in regrowth if all of Q sat at L, S = 1e+05: 1.9 % of Q
Outflow to bulk / outflow to surface in anneal: 2.0 %
Surface length 10 nm: lifetime +7.4 %
Band edge at a instead of L: outflow +9.0 %
Sputtering, yield 1: surface recedes 0.20 nm
Boron dose 5e+11 cm^-2; n_i 2e+18 cm^-3
Doping factor p/n_i at peak of a Gaussian: start 1.18, end 1.03
OK
```
